\section*{Coherent hydride hysteresis in Nb--H: margin comments}

\subsection*{Symbols, premises and the claim}

\paragraph{On ``the hydride and the solution share one lattice''.}
Let $c$ be the number of H atoms per Nb atom and $f(c)$ the free energy per Nb atom of a homogeneous, stress-free crystal at temperature $T$. The volume per Nb atom is $v$. Hydrogen expands the lattice equally in all directions, with linear strain $\eta$ per unit of $c$. Both phases have the same isotropic shear modulus $G$ and Poisson ratio $\nu$. No lattice plane ends at a phase boundary, so misfit is carried by elastic strain. The elastic constant of the problem is
\begin{equation}
A=2vG\eta^2\,\frac{1+\nu}{1-\nu},
\label{A}
\end{equation}
an energy per Nb atom.

\paragraph{On ``the two phase compositions''.}
The compositions in the result belong to the function
\begin{equation}
\varphi(c)=f(c)+Ac^2 .
\label{phi}
\end{equation}
Let $\varphi$ have a single concave interval. One common tangent then touches it at two points, $c_a$ (solution, $\alpha$) and $c_b$ (hydride, $\beta$):
\begin{equation}
\varphi'(c_a)=\varphi'(c_b)=\frac{\varphi(c_b)-\varphi(c_a)}{\Delta}=s,\qquad \Delta=c_b-c_a>0 .
\label{tangent}
\end{equation}
A further premise is $f''>0$ for $c\le c_a$ and for $c\ge c_b$. On the first branch $f'$ rises from $-\infty$ to $f'(c_a)$, and on the second from $f'(c_b)$ to $+\infty$.

\paragraph{On ``hysteresis''.}
A reservoir fixes the chemical potential $\mu$ of one H atom. Let $\mu_{\rm abs}$ be the value at which $\alpha$ turns into $\beta$ on raising $\mu$, and $\mu_{\rm des}$ the value at which $\beta$ turns back on lowering it. The claim is
\begin{equation}
\mu_{\rm abs}-\mu_{\rm des}=2(c_b-c_a)A.
\label{gap}
\end{equation}

\paragraph{On the factor 4 for pressure and the factor 2 for voltage.}
For an ideal gas of ${\rm H}_2$ in equilibrium with dissolved atoms, $\mu=\tfrac12\mu_{{\rm H}_2}=\text{const}+\tfrac12k_BT\ln p$. The mechanical load of the gas on the metal is set to zero. Equation \eqref{gap} then gives
\begin{equation}
\ln\frac{p_{\rm abs}}{p_{\rm des}}=\frac{4(c_b-c_a)A}{k_BT}.
\label{pressure}
\end{equation}
In an electrode that inserts hydrogen by ${\rm H}^++e^-\to{\rm H}$ at fixed proton activity, one electron enters per H atom. Hence $\mu=\text{const}-eU$ at electrode potential $U$, and
\begin{equation}
U_{\rm des}-U_{\rm abs}=\frac{2(c_b-c_a)A}{e}.
\label{voltage}
\end{equation}
The pressure formula has twice the coefficient because one gas molecule supplies two atoms. What remains to be proved is \eqref{gap}.

\subsection*{First derivation: elastic energy of the whole crystal}

\paragraph{On ``the elastic energy does not depend on the arrangement''.}
Let the composition be periodic in space and the mean stress zero. Angle brackets denote the spatial mean, and $\bar c=\langle c\rangle$. The local misfit strain relative to the mean is $\delta=\eta(c-\bar c)$. The mean strain follows the mean composition without stress, so lengths are measured from that expanded state. With bulk modulus $K$ and total strain $\varepsilon_{ij}$, the elastic strain is $\gamma_{ij}=\varepsilon_{ij}-\delta\,\delta_{ij}$, where $\delta_{ij}$ is the Kronecker symbol. The stress is
\begin{equation}
\sigma_{ij}=\left(K-\tfrac23G\right)\gamma_{kk}\,\delta_{ij}+2G\gamma_{ij}.
\end{equation}
Try a displacement $u_i=\partial_i\chi$ with periodic $\chi$. The balance of forces $\partial_j\sigma_{ij}=0$ becomes
\begin{equation}
\partial_i\left[\left(K+\tfrac43G\right)\nabla^2\chi-3\delta K\right]=0,
\end{equation}
which is solved by
\begin{equation}
\varepsilon_{kk}=\nabla^2\chi=\frac{K}{K+\frac43G}\,3\delta .
\label{dilation}
\end{equation}
For $K,G>0$ the elastic energy is strictly convex in the strain, so this equilibrium is its minimum.

Integration by parts gives $\langle\sigma_{ij}\varepsilon_{ij}\rangle=0$, since the displacement is periodic and the stress has no divergence. The mean energy density is therefore
\begin{equation}
\tfrac12\langle\sigma_{ij}\gamma_{ij}\rangle=-\tfrac12\langle\sigma_{kk}\delta\rangle
=\tfrac32K\left\langle 3\delta^2-\varepsilon_{kk}\delta\right\rangle
=\frac{6KG}{K+\frac43G}\,\langle\delta^2\rangle .
\label{density}
\end{equation}
Inserting $K=\tfrac23G(1+\nu)/(1-2\nu)$ turns the prefactor into $2(1+\nu)G/(1-\nu)$. Per Nb atom the elastic energy is
\begin{equation}
E_{\rm el}=A\left(\langle c^2\rangle-\bar c^{\,2}\right).
\label{bittercrum}
\end{equation}
This is the Bitter--Crum result: the variance of the composition enters, and the shape and position of the regions do not. For a fraction $\omega$ of $\beta$ in $\alpha$ it reads $E_{\rm el}=A\,\omega(1-\omega)\Delta^2$.

\paragraph{On ``the phases keep fixed compositions''.}
The total free energy per Nb atom is
\begin{equation}
\langle f(c)\rangle+E_{\rm el}=\langle\varphi(c)\rangle-A\bar c^{\,2}.
\label{total}
\end{equation}
At given $\bar c$ the last term is constant, so the distribution of hydrogen minimises $\langle\varphi\rangle$. The minimum lies on the lower convex hull of $\varphi$. Between $c_a$ and $c_b$ the hull is the common tangent of \eqref{tangent}, and the two phases keep these compositions while their fractions change. The minimised free energy is
\begin{equation}
\hat F(\bar c)=
\begin{cases}
\varphi(c_a)+s(\bar c-c_a)-A\bar c^{\,2}, & c_a<\bar c<c_b,\\
f(\bar c), & \text{otherwise.}
\end{cases}
\label{hull}
\end{equation}

\paragraph{On ``coexistence is unstable in an open system''.}
The open crystal lowers $\Omega=\hat F(\bar c)-\mu\bar c$. In the two-phase interval
\begin{equation}
\hat F'=s-2\bar c\,A,\qquad \tfrac12\hat F''=-A<0 .
\label{slope}
\end{equation}
A stationary point of $\Omega$ in this interval is thus a maximum. A closed crystal, whose $\bar c$ is fixed, can hold the same two-phase state, because $\hat F$ is already minimised at each $\bar c$.

\paragraph{On ``each transition starts at its own pressure''.}
The slope $\hat F'$ is continuous at both ends of the interval, since $s-2Ac_a=f'(c_a)$ and $s-2Ac_b=f'(c_b)$. It rises along $\alpha$ to $f'(c_a)$, falls linearly to $f'(c_b)$, and rises again along $\beta$. For $f'(c_b)<\mu<f'(c_a)$, $\Omega$ has a minimum in each single phase and a maximum between them. Let the crystal stay in its minimum until that minimum disappears. The $\alpha$ minimum disappears at $\mu_{\rm abs}=s-2Ac_a$ and the $\beta$ minimum at $\mu_{\rm des}=s-2Ac_b$. Their difference is \eqref{gap}.

\paragraph{On ``the barrier is macroscopic''.}
The maximum of $\Omega$ lies at $c^*=\tfrac12(s-\mu)/A$. Integrating $\hat F'-\mu=2(c^*-\bar c)A$ from $c_a$ to $c^*$ gives a rise of $A(c^*-c_a)^2$. The $\alpha$ minimum lies no higher than $\Omega(c_a)$. With $\mu$ halfway between the two thresholds, $c^*-c_a=\Delta/2$, and a periodic cell of $N$ Nb atoms faces a barrier
\begin{equation}
B\ge\tfrac14NA\Delta^2 .
\label{barrier}
\end{equation}
Every path on which $\bar c$ changes continuously passes through $c^*$, where its free energy is at least $\hat F(c^*)$. The bound therefore holds for all such paths and grows in proportion to $N$.

\subsection*{Second derivation: one stressed sphere}

\paragraph{On ``the first hydride particle is under pressure''.}
This route uses neither \eqref{density} nor a mean composition. Put a sphere of composition $c_2$ and radius $R$ into an unbounded matrix of composition $c_1$ that is free of stress far away. The misfit strain is $m=\eta(c_2-c_1)$. Displacements are measured from the unstressed matrix and are radial:
\begin{equation}
u=ar\quad(r<R),\qquad u=\frac{aR^3}{r^2}\quad(r>R).
\end{equation}
At $r=R$ both tangential strains of the matrix equal $a$, and the radial strain is minus their sum. The matrix is sheared but not dilated. Continuity of the radial stress requires
\begin{equation}
K(a-m)=-\tfrac43Ga,\qquad a=\frac{mK}{K+\frac43G},
\label{lame}
\end{equation}
and the pressure in the sphere is $P=4Ga$. For a hydride sphere $m>0$, so the sphere is compressed.

\paragraph{On ``the particle costs a fixed energy per atom''.}
Inside, the energy density is $\tfrac92K(a-m)^2$. Outside, it is $6Ga^2(R/r)^6$, which integrates to $6Ga^2$ times the sphere volume $V$. The sum is
\begin{equation}
V\left[\tfrac92K(a-m)^2+6Ga^2\right]=V\,\frac{6KG}{K+\frac43G}\,m^2
=\frac{V}{v}\,A(c_2-c_1)^2 .
\label{sphere}
\end{equation}

\paragraph{On ``stress shifts the chemical potential''.}
Per Nb atom the free energy is $f(c)$ plus $v$ times the elastic energy density. Its derivative with respect to $c$ at fixed total strain is
\begin{equation}
\mu=f'(c)-v\eta\,\sigma_{kk}.
\label{stressmu}
\end{equation}
In the matrix $\sigma_{kk}=0$, so a uniform composition $c_1$ with $f'(c_1)=\mu$ is in equilibrium with the reservoir. In the sphere $\tfrac13\sigma_{kk}=-P$, and by \eqref{lame} $3\eta vP=2(c_2-c_1)A$. Exchange of hydrogen therefore requires
\begin{equation}
\mu=f'(c_1)=f'(c_2)+2(c_2-c_1)A.
\label{exchange}
\end{equation}

\paragraph{On ``the particle starts to grow''.}
Interfacial energy is set to zero. Forming the sphere changes the grand potential by $(V/v)\,g$, with
\begin{equation}
g=f(c_2)-f(c_1)-\mu(c_2-c_1)+A(c_2-c_1)^2 .
\label{growth}
\end{equation}
Setting $\partial g/\partial c_2=0$ reproduces \eqref{exchange}, which ties the energy calculation to the stress calculation. Substituting $f=\varphi-Ac^2$ and $\mu=f'(c_1)$ cancels every explicit $A$:
\begin{equation}
g=\varphi(c_2)-\varphi(c_1)-\varphi'(c_1)(c_2-c_1).
\label{bregman}
\end{equation}
Geometrically, $g$ is the height of $\varphi(c_2)$ above the tangent drawn at $c_1$. With $c_2$ chosen on the $\beta$ branch to minimise $g$, one finds ${\rm d}g/{\rm d}c_1=-\varphi''(c_1)(c_2-c_1)<0$. As $\mu$ and $c_1$ rise, $g$ falls and reaches zero when the tangent at $c_1$ also touches at $c_2$. By \eqref{tangent} this happens at $c_1=c_a$ and $c_2=c_b$. Growth starts at $\mu_{\rm abs}=f'(c_a)$.

\paragraph{On ``desorption is not the same event reversed''.}
On lowering $\mu$ the matrix is $\beta$ and the sphere is $\alpha$. Equations \eqref{lame}--\eqref{bregman} hold with $c_1$ now on the $\beta$ branch and $c_2$ on the $\alpha$ branch. The misfit is negative and the sphere is under tension. Since $c_2-c_1<0$, ${\rm d}g/{\rm d}c_1$ is positive, and $g$ falls to zero as $c_1$ decreases to $c_b$. The same tangent is found with the roles exchanged, so $\mu_{\rm des}=f'(c_b)$. In each direction the unstressed matrix sets $\mu$. Applying \eqref{exchange} to the compositions $c_a$ and $c_b$ gives
\begin{equation}
\mu_{\rm abs}-\mu_{\rm des}=f'(c_a)-f'(c_b)=2(c_b-c_a)A,
\end{equation}
which is \eqref{gap} again.

\subsection*{What each route assumes}

\paragraph{Shared premises.}
Both routes take linear isotropic elasticity, equal moduli, strain linear in $c$, full coherency, fixed temperature and no interfacial energy. Both use the single concave interval of $\varphi$ and the condition $f''>0$ on the outer branches. Neither needs a particular formula for $f$.

\paragraph{The first route.}
It assumes a periodic composition with zero mean stress, and hydrogen that reaches its best distribution at each $\bar c$. It also assumes that the crystal stays in a minimum of $\Omega$ until the minimum vanishes. In return it covers all phase fractions and shows that, once the threshold is passed, $\Omega$ falls throughout the two-phase interval.

\paragraph{The second route.}
It assumes a spherical particle in an unbounded matrix and identifies each threshold with the onset of growth. It needs no statement about intermediate phase fractions, and it does not prove that growth runs to completion.

\paragraph{On the condition $f''>0$.}
Convexity of $\varphi$ is not enough, because $\tfrac12f''=\tfrac12\varphi''-A$. As $c_a$ and $c_b$ merge at a coherent critical point, $\varphi''\to0$ and $\tfrac12f''\to-A$. The homogeneous $\alpha$ phase then loses stability in the open system before $c_a$ is reached, and \eqref{gap} does not apply.

\subsection*{Numbers for a niobium-based model}

\paragraph{On the size of $A$.}
The compiled room-temperature constants of bcc Nb are $C_{11}=246.5$ GPa, $C_{12}=134.5$ GPa and $C_{44}=28.73$ GPa (listed by D. N. Blaschke). An isotropic model is made from them with the Voigt averages
\begin{equation}
G=\tfrac15(C_{11}-C_{12})+\tfrac35C_{44},\qquad K=\tfrac13C_{11}+\tfrac23C_{12},\qquad \nu=\frac{K-\frac23G}{2(K+\frac13G)},
\end{equation}
which give $G=39.6$ GPa and $\nu=0.393$. With an assumed expansion $\eta=0.06$ and an assumed volume $v=0.018\ {\rm nm}^3$, equation \eqref{A} yields $A=73.6$ meV.

\paragraph{On $c_a$ and $c_b$.}
Let the model have one hydrogen site per Nb atom and the free energy
\begin{equation}
f=k_BT\left[c\ln c+(1-c)\ln(1-c)\right]+Wc(1-c),
\end{equation}
with an assumed $W=0.15$ eV. Then $\varphi-Ac$ is symmetric about $c=\tfrac12$. Hence $s=A$, $c_b=1-c_a$, and $c_a$ is the root below $\tfrac12$ of
\begin{equation}
k_BT\ln\frac{1-c_a}{c_a}=(W-A)(1-2c_a),
\end{equation}
which exists for $\tfrac12(W-A)>k_BT$. At 300 K the model has $c_a=0.0749$ and $c_b=0.925$. The stability condition $k_BT/(2c_ac_b)>W$ is met.

\paragraph{On the hysteresis of the model.}
Equation \eqref{voltage} gives a voltage gap of 125 mV. Equation \eqref{pressure} gives $\ln(p_{\rm abs}/p_{\rm des})=9.68$, or 4.20 decades of pressure. The first hydride sphere is under a pressure $P=6.19$ GPa, and $3\eta vP$ equals the gap in $\mu$. For a cubic periodic cell of edge 10 nm, the bound \eqref{barrier} is 739 eV.

\paragraph{On where the jump ends.}
At $\mu_{\rm abs}$ the crystal leaves $\alpha$ at $c_a$ but does not stop at $c_b$. It fills until $f'(c)=\mu_{\rm abs}$ on the $\beta$ branch. Since $f'(c_b)=\mu_{\rm des}<\mu_{\rm abs}$ and $f'$ rises there, the end point lies above $c_b$. In the model it is $c=0.9997$.